# Counterpoise Correction of Adsorption Energies at the Adsorption-Complex Geometry

Consider a fragment A with one electron, described by a single normalised real basis function $\phi$. Its Hamiltonian is $h$ and its computed energy is $\alpha=\langle\phi|h|\phi\rangle$. Place beside it a second normalised function $g$, centred on a point that carries no charge and exerts no force. Nothing physical has changed, so the true interaction energy between A and this empty centre is zero. The computed energy nevertheless changes, because the electron may now use $g$.

To find the change, remove from $g$ the part already contained in $\phi$. With $S=\langle\phi|g\rangle$, the normalised remainder is

$$\chi=\frac{g-S\phi}{\sqrt{1-S^2}} .$$

Let $\gamma=\langle\chi|h|\chi\rangle$ and $\Delta=\gamma-\alpha$. The coupling between the two orthonormal functions is

$$\beta=\langle\chi|h|\phi\rangle=\frac{\langle g|h|\phi\rangle-S\alpha}{\sqrt{1-S^2}}=\frac{\langle g|(h-\alpha)\phi\rangle}{\sqrt{1-S^2}} .$$

The energies in the two-function basis satisfy $(\alpha-E)(\gamma-E)-\beta^2=0$. Writing $E=\alpha-\delta$ turns this into $\delta(\Delta+\delta)=\beta^2$, whose root for the lower energy is

$$\delta=-\frac{\Delta}{2}+\sqrt{\frac{\Delta^2}{4}+\beta^2}\;\ge 0 .$$

For $|\beta|\ll\Delta$ the square root expands to $\Delta/2+\beta^2/\Delta$, so $\delta\approx\beta^2/\Delta$.

If the energy of A with the empty centre is compared with the energy of A in $\phi$ alone, the result is a binding energy $-\delta$, all of it artificial. If both energies are computed with $\phi$ and $g$, the result is zero, as it should be. This replacement is the counterpoise correction in its smallest form.

The residual $(h-\alpha)\phi$ measures how far $\phi$ is from being an eigenfunction. If $\phi$ is the exact ground state, the residual and $\beta$ vanish, $\Delta$ cannot be negative, and $\delta=0$: the fragment has nothing to gain. If $g$ is so far away that it does not overlap the residual, $\beta$ vanishes again, and $\delta=0$ as long as $\Delta>0$. When $\Delta>0$, borrowing therefore needs both a deficient own basis and a neighbour within reach.

In an adsorption calculation, A is a surface, modelled by a cluster or slab, and B is an adsorbate. They bring atom-centred basis sets $a$ and $b$, and the adsorption complex AB is computed in their union $ab$. Let $E_X^{\beta}(G)$ be the energy of system $X$ in basis $\beta$ at geometry $G$; from here on, $\beta$ is a basis label. A star marks a fragment geometry cut unchanged from the complex, and a subscript 0 marks the separate fragment, relaxed within whatever constraints the model imposes. Binding corresponds to a negative adsorption energy. The uncorrected value is

$$E_{\rm ads}^{\rm raw}=E_{AB}^{ab}-E_A^a(A_0)-E_B^b(B_0).$$

The two sides of this comparison differ in two respects: the fragments have different geometries, and they have different bases. The first difference is physical and must stay. The second is not.

They are separated by adding and subtracting the fragment energies $E_A^a(A^*)$ and $E_B^b(B^*)$:

$$E_{\rm ads}^{\rm raw}=\underbrace{E_{AB}^{ab}-E_A^a(A^*)-E_B^b(B^*)}_{E_{\rm int}^{\rm raw}}+\underbrace{\sum_{X=A,B}\left[E_X^x(X^*)-E_X^x(X_0)\right]}_{E_{\rm def}} .$$

Here $x$ is the fragment's own basis, $a$ or $b$. The deformation energy $E_{\rm def}$ is the cost of bringing the separate fragments to the shapes they have in the complex. Each of its differences uses one basis and one set of atoms, so no functions are borrowed from the partner in it. The interaction energy $E_{\rm int}^{\rm raw}$ has fixed geometry but unequal bases, and the correction belongs there.

For each fragment, keep the nuclei and electrons of $X$ at $X^*$ and add the partner's basis functions at the positions they occupy in the complex. The partner's nuclear charges and electrons are left out; its sites are then called ghost centres. The artificial stabilisation is defined as

$$\delta_X=E_X^x(X^*)-E_X^{ab}(X^*).$$

Its sign follows from the variational principle. In Hartree–Fock theory the energy is the minimum of $\langle\Phi|H|\Phi\rangle$ over determinants $\Phi$ built from the available orbitals. Every determinant that can be built from $x$ can also be built from $ab$, because $x$ is part of $ab$. A minimum over the larger set cannot lie higher, so $E_X^{ab}(X^*)\le E_X^x(X^*)$ and $\delta_X\ge0$. This assumes the same charge, spin and Hamiltonian in both calculations, and that each calculation reaches its global minimum.

Now replace the own-basis energies in $E_{\rm int}^{\rm raw}$ by energies in the common basis:

$$\begin{aligned}E_{\rm int}^{\rm CP}&=E_{AB}^{ab}-E_A^{ab}(A^*)-E_B^{ab}(B^*)\\&=E_{AB}^{ab}-\left[E_A^a(A^*)-\delta_A\right]-\left[E_B^b(B^*)-\delta_B\right]\\&=E_{\rm int}^{\rm raw}+\delta_A+\delta_B .\end{aligned}$$

Restoring the deformation energy gives the corrected adsorption energy,

$$E_{\rm ads}^{\rm CP}=E_{\rm int}^{\rm CP}+E_{\rm def}=E_{\rm ads}^{\rm raw}+\delta_A+\delta_B .$$

The stabilisation is subtracted from the binding strength $-E_{\rm ads}$, which means that a non-negative number is added to the adsorption energy.

The geometry in $\delta_X$ matters. Suppose the relaxed fragment were used in its first term, giving $\tilde\delta_X=E_X^x(X_0)-E_X^{ab}(X^*)$. Adding and subtracting $E_X^x(X^*)$ shows that

$$\tilde\delta_X=\delta_X-\left[E_X^x(X^*)-E_X^x(X_0)\right].$$

The sum $E_{\rm ads}^{\rm raw}+\tilde\delta_A+\tilde\delta_B$ then equals $E_{\rm int}^{\rm CP}$: the physical deformation cost has been removed along with the basis error.

The one-electron picture carries over to a closed-shell fragment with many electrons. Start from its Hartree–Fock orbitals in $x$, with occupied orbitals labelled $i,j$. In the enlarged basis, let $v,w$ label an orthonormal set of real orbitals spanning everything orthogonal to the occupied ones. Mix the two sets with small real amplitudes $\kappa_{iv}$. To second order the new occupied orbitals are

$$\psi_i'=\psi_i+\sum_v\kappa_{iv}\psi_v-\frac12\sum_j(\kappa\kappa^T)_{ij}\psi_j .$$

The last term keeps them orthonormal: it cancels the overlap $(\kappa\kappa^T)_{ij}$ created by the second. The density matrix of one spin, $P=\sum_i|\psi_i'\rangle\langle\psi_i'|$, changes by $P_1+P_2$, where

$$P_1=\sum_{iv}\kappa_{iv}\left(|v\rangle\langle i|+|i\rangle\langle v|\right),$$

$$P_2=\sum_{vw}(\kappa^T\kappa)_{vw}|v\rangle\langle w|-\sum_{ij}(\kappa\kappa^T)_{ij}|i\rangle\langle j| .$$

With one-electron Hamiltonian $h$ and nuclear repulsion $E_{nn}$, the closed-shell energy is

$$E=2\,{\rm tr}\,hP+{\rm tr}\,P\,G(P)+E_{nn},$$

$$G(P)_{pq}=\sum_{rs}P_{rs}\left[2(pq|rs)-(pr|qs)\right],$$

where $(pq|rs)$ is the Coulomb integral between the products $pq$ and $rs$. Since ${\rm tr}\,P\,G(Q)={\rm tr}\,Q\,G(P)$, a change $\delta P$ from the starting density $P_0$ gives

$$E=E_0+2\,{\rm tr}\,F\,\delta P+{\rm tr}\,\delta P\,G(\delta P),\qquad F=h+G(P_0).$$

The first-order term is $2\,{\rm tr}\,FP_1=4\sum_{iv}F_{iv}\kappa_{iv}$, one factor of two coming from spin and the other from the two terms in $P_1$. At second order there are two contributions. The first is

$$2\,{\rm tr}\,FP_2=2\sum_{ivw}F_{vw}\kappa_{iv}\kappa_{iw}-2\sum_{ijv}F_{ij}\kappa_{iv}\kappa_{jv} .$$

The second is ${\rm tr}\,P_1G(P_1)$. Each $P_1$ has two orderings of its indices. All four combinations give the same Coulomb integral, while the exchange integrals fall into two equal pairs:

$${\rm tr}\,P_1G(P_1)=\sum_{ivjw}\kappa_{iv}\kappa_{jw}\left[8(iv|jw)-2(iw|jv)-2(ij|vw)\right].$$

Collect the $F_{iv}$ into a vector $f$ and the amplitudes into a vector $\kappa$. Then

$$E(\kappa)=E_0+4f^T\kappa+2\kappa^TM\kappa+\ldots,$$

$$M_{iv,jw}=\delta_{ij}F_{vw}-\delta_{vw}F_{ij}+4(iv|jw)-(iw|jv)-(ij|vw).$$

If $M$ is positive definite, setting the derivative $4f+4M\kappa$ to zero gives $\kappa=-M^{-1}f$. The linear term then contributes $-4f^TM^{-1}f$ and the quadratic term $+2f^TM^{-1}f$, so

$$\delta_X\approx2f^TM^{-1}f .$$

This holds when the orbital changes are small enough for cubic terms to be neglected. Without the two-electron terms in $M$, and with one occupied orbital and one borrowed function, it becomes $2F_{iv}^2/\Delta$: the earlier $\beta^2/\Delta$ for each of two electrons.

The vector $f$ shows what drives the lowering. The starting orbitals already minimise the energy within $x$, so $F_{iv}=0$ for every unoccupied orbital $v$ inside $x$; this is Brillouin's theorem. Nonzero elements come from the directions that the ghost functions add. For such a direction, chosen orthogonal to all of $x$, one may write $F_{iv}=\langle v|(F-\varepsilon_i)\psi_i\rangle$, with $\varepsilon_i$ the orbital energy, since $\langle v|\psi_i\rangle=0$. The source is again the residual left by an incomplete basis. The fragment's own empty orbitals can still respond, through the off-diagonal elements of $M$.

A concrete case is hydrogen fluoride, a fluorinating agent in atomic layer etching, over a very small piece of lithium fluoride. A square of two Li and two F ions, with a chosen Li–F spacing of 2.00 Å, is cut from a LiF(001) plane. The HF molecule stands upright over one Li ion with its fluorine end down. That Li ion is shifted outward by a chosen 0.100 bohr, and the HF bond in the complex is set to 1.780 bohr. The height of the adsorbate's fluorine, 3.911 bohr above the cluster plane, comes from a parabola through three uncorrected energies spaced 0.5 bohr apart. Because the true curve is not a parabola, this is only a rough estimate of the raw minimum; all energies below refer to this fixed height unless stated otherwise. The separate cluster is flat, with its in-plane positions frozen. The separate HF molecule has its bond optimised, which gives 1.740 bohr.

All energies are restricted Hartree–Fock energies in the 6-31G basis, obtained by self-consistent iteration. The cluster has 36 basis functions, the molecule 11 and the complex 47. The complex has the energy $-313.921353\ E_{\rm h}$. The fragment energies, in hartree, are:

| Fragment and basis | Cluster | HF |
|---|---|---|
| Separate, own | −213.924267 | −99.983426 |
| Complex geometry, own | −213.924162 | −99.982958 |
| Complex geometry, common | −213.925502 | −99.987524 |

The differences are small, so they are given below in millihartree (m$E_{\rm h}$). They were formed before rounding, and the last digit can differ by one from a subtraction of the tabulated values. The first two rows give the deformation energies, 0.105 for the cluster and 0.468 for HF, or 0.573 together. The last two rows give

$$\delta_A=1.340,\qquad\delta_B=4.567,\qquad\delta_A+\delta_B=5.907 .$$

Subtracting the first row from the energy of the complex gives the raw adsorption energy, $-13.661$. The correction is then

$$E_{\rm ads}^{\rm CP}=-13.661+5.907=-7.754 .$$

The other route gives the same value. The interaction energy in the common basis is $-8.327$, and adding the deformation energy gives $-8.327+0.573=-7.754$. With relaxed fragments in the definition of the correction, the result would have remained at $-8.327$. In molar units the adsorption energy changes from $-35.9$ to $-20.4$ kJ/mol, so the counterpoise correction amounts to 43% of the raw binding strength.

The HF molecule supplies 77% of the correction. It has 11 functions of its own and gains 36, whereas the cluster has 36 and gains 11. These counts alone do not fix the shares: with the wider shells introduced below, the ratio of gained to own functions is almost the same, yet the share of HF falls to 58%. The quadratic formula, evaluated for HF from its own-basis orbitals, gives 4.619 m$E_{\rm h}$. This is 1.1% above the lowering of 4.567 found by full self-consistency. For HF in this example, the second-order response to the couplings $f$ thus describes the artificial stabilisation well.

Distance provides one limit. With both fragments kept rigid and HF raised by 2 bohr, the total $\delta_A+\delta_B$ falls from 5.907 to 2.884 m$E_{\rm h}$. At a rise of 20 bohr it is zero to the five decimal places computed. The spurious attraction therefore does more than shift the depth of the well: it also has a slope. Near a raw minimum at height $z_0$ with curvature $k>0$, the corrected energy is

$$E^{\rm CP}(z)\approx E^{\rm raw}(z_0)+\frac{k}{2}(z-z_0)^2+\delta(z_0)+\delta'(z_0)(z-z_0),$$

where $\delta=\delta_A+\delta_B$. Setting its derivative to zero moves the minimum to $z_0-\delta'(z_0)/k$. If $\delta$ decreases with height at $z_0$, as it does on average over the first 2 bohr here, the corrected minimum lies farther from the surface. Here $z_0$ is the true raw minimum, not the height estimated from the parabola. With rigid fragments the raw curve has its minimum near 3.78 bohr and the corrected curve near 3.89 bohr, so the fixed height of 3.911 bohr used for the adsorption energy above happens to lie close to the corrected minimum.

The other limit is a fragment basis so complete that the partner's functions add nothing. Not every enlargement of both basis sets brings the correction down, because the partner then also has more functions to lend. Wider shells do reduce it in this example. Add to every atom one wider shell for each angular momentum already present, with an exponent one third of the smallest in 6-31G. At the same geometry the complex now has 68 functions, and the energies in m$E_{\rm h}$ become:

| Quantity | 6-31G | With wider shells |
|---|---|---|
| $\delta_A$ | 1.340 | 0.497 |
| $\delta_B$ | 4.567 | 0.677 |
| $E_{\rm int}^{\rm raw}$ | −14.234 | −8.815 |
| $E_{\rm int}^{\rm CP}$ | −8.327 | −7.641 |

The total correction falls by a factor of five, to 1.174. The raw interaction energy moves by 5.419 and the corrected one by 0.686. For this particular enlargement the corrected value from the small basis is much the better guide to the result in the larger one. Neither column is a complete-basis result: the larger set still has no polarisation functions, and an error common to both columns does not show in their difference. That error is large here. Adding polarisation functions instead of wider shells (6-31G**, same geometry) raises $\delta_A+\delta_B$ to 6.14 and moves the raw interaction energy to $-10.73$ and the corrected one to $-4.59$, so the corrected value shifts by about as much as the raw one. With both polarisation and diffuse functions (6-31++G**) the corrected value is $-3.47$.

What the correction leaves behind can be stated precisely. Let $E_X^{\beta}=E_X^{\infty}+\varepsilon_X^{\beta}$, where $E_X^{\infty}$ is the complete-basis energy of the same method and $\varepsilon_X^{\beta}\ge0$ for a variational method. At fixed complex geometry the errors of the two interaction energies are

$$E_{\rm int}^{\rm raw}-E_{\rm int}^{\infty}=\varepsilon_{AB}^{ab}-\varepsilon_A^a-\varepsilon_B^b,$$

$$E_{\rm int}^{\rm CP}-E_{\rm int}^{\infty}=\varepsilon_{AB}^{ab}-\varepsilon_A^{ab}-\varepsilon_B^{ab} .$$

In the second line all three terms refer to the same functions, which gives their errors a better chance to cancel. Nothing forces the cancellation to be complete. Being a difference of non-negative quantities, the remaining error is not given a definite sign by the variational principle, so the corrected energy is not a bound. A basis that describes the charge distribution or polarisability of HF poorly can distort the physical attraction, and ghost functions on separate fragments need not repair this.

There is also a limit to what $\delta_X$ means. In the ghost calculation the electrons of X may use all the partner's functions. In the complex, some combinations of those functions are occupied by the partner's electrons, and the Pauli principle restricts their use. The total energy of the complex does not contain a uniquely identifiable piece equal to $\delta_A$ or $\delta_B$. The correction removes a well-defined estimate of the borrowing, made with the partner's charges and electrons absent.

The sign argument also depends on the method. It applies to a density functional minimised over orbitals in nested spaces, provided the numerical integration is accurate enough not to disturb the comparison. It does not apply directly to second-order perturbation theory for electron correlation, whose total energy is not the minimum of an expectation value. The definition of $\delta_X$ can still be used there, but its sign is no longer guaranteed.

For a periodic slab with atom-centred functions, the same formulas apply to energies per surface cell, with ghost centres repeated in every cell. Cell and sampling of wave vectors must be kept the same in the three interaction calculations. The fragment $B^*$ is then a periodic layer of adsorbates. If $B_0$ is an isolated molecule, the term called deformation energy also includes the interactions between neighbouring adsorbates in that layer. It then contains the effect of functions that these neighbours borrow from one another, which $\delta_B$ does not remove.

Plane waves behave differently. At wave vector $\mathbf k$ the basis consists of the functions $e^{i(\mathbf k+\mathbf G)\cdot\mathbf r}$ with $|\mathbf k+\mathbf G|^2/2$ below a cutoff, where $\mathbf G$ is a reciprocal lattice vector. This set depends on the cell, $\mathbf k$ and the cutoff, but not on the atoms. With these held fixed, the fragment already has the basis of the complex, so $x$ and $ab$ denote the same space and $\delta_X=0$. A finite cutoff still leaves the errors $\varepsilon$, and the counterpoise correction cannot reduce them.

The numbers for HF on the four-ion square illustrate the correction and are not a prediction for a LiF surface. They omit electron correlation, the rest of the crystal, vibration and temperature, and the upright orientation was imposed. None of these omissions is repaired by ghost functions, which address the unequal bases of the complex and its fragments.
